# Defect density from subgap absorption: leading order and first corrections: a program that tests the result

```python
"""
Result under test: a dilute defect band with integrated absorption
    A = integral of alpha(E) dE = 2 pi^2 N f / (n c)      (atomic units)
implies the defect density N = n c A / (2 pi^2 f), local fields neglected.
N: defects per volume, f: oscillator strength of the band per defect,
n: refractive index of the host, c: speed of light, alpha: intensity absorption.
For A = 100 eV/cm, n = 2, f = 1 the density is about 1.8e18 per cm^3.
The film parameters are rough values typical of amorphous In-Ga-Zn oxide.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal

hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
bohr_A = sc.physical_constants["Bohr radius"][0] * 1e10
c_au = 1.0 / sc.fine_structure
hbar_eVs = sc.hbar / sc.e
hbarc_eVnm = hbar_eVs * sc.c * 1e9

# ---------- the estimate ----------
area = 100.0            # eV/cm
n_host = 2.0
f_band = 1.0
K = 2 * np.pi**2 / c_au * hartree_eV * bohr_A**2       # eV angstrom^2


def density(area_eV_cm, index, strength):
    """Defect density in cm^-3; 1 angstrom^2 = 1e-16 cm^2."""
    return index * area_eV_cm / (K * 1e-16 * strength)


N = density(area, n_host, f_band)
assert abs(N / 1.8e18 - 1) < 0.03

# ---------- model defect: one electron in a one-dimensional well ----------
h = 0.1
x = np.arange(-400, 401) * h
well = -0.3 / np.cosh(x / 4.0)**2
levels, states = eigh_tridiagonal(1 / h**2 + well,
                                  np.full(len(x) - 1, -0.5 / h**2))
dipole = states.T @ (x[:, None] * states[:, :30])
strength0 = 2 * (levels - levels[0]) * dipole[:, 0]**2
strength1 = 2 * (levels - levels[1]) * dipole[:, 1]**2
f01 = strength0[1]
sum0, sum1 = strength0.sum(), strength1.sum()
upward1 = strength1[2:].sum()
# The grid kinetic energy lowers the sums by a relative amount of order h^2.
assert abs(sum0 - 1) < 3e-3 and abs(sum1 - 1) < 3e-3
assert upward1 > 1.5 and strength1[0] < 0

# Simulated spectroscopy: absorbed energy / incident fluence, scanned in frequency
n_basis = 30
tau, amplitude, dt = 60.0, 1e-4, 0.2
w01 = levels[1] - levels[0]
carriers = w01 + np.linspace(-4, 4, 25) / (tau * np.sqrt(2))
times = np.arange(-5 * tau, 5 * tau, dt) + dt / 2
positions, rotation = np.linalg.eigh(dipole[:n_basis, :n_basis])
half_step = np.exp(-0.5j * dt * levels[:n_basis])[:, None]
psi = np.zeros((n_basis, len(carriers)), complex)
psi[0] = 1
for t in times:
    field = amplitude * np.exp(-t**2 / (2 * tau**2)) * np.cos(carriers * t)
    psi = rotation.T @ (half_step * psi)
    psi = psi * np.exp(-1j * dt * positions[:, None] * field[None, :])
    psi = half_step * (rotation @ psi)
absorbed = (np.abs(psi)**2 * (levels[:n_basis] - levels[0])[:, None]).sum(axis=0)
pulses = (amplitude * np.exp(-times[:, None]**2 / (2 * tau**2))
          * np.cos(times[:, None] * carriers[None, :]))
fluence = n_host * c_au / (4 * np.pi) * (pulses**2).sum(axis=0) * dt
area_simulated = trapezoid(absorbed / fluence, carriers)
area_formula = 2 * np.pi**2 * f01 / (n_host * c_au)
# Finite pulse width and the nearby continuum limit the agreement.
assert abs(area_simulated / area_formula - 1) < 0.01

# Random orientation: mean squared cosine, hence the factor 1/3 in f
cos2 = quad(lambda a: np.cos(a)**2 * np.sin(a) / 2, 0, np.pi)[0]
assert abs(cos2 - 1 / 3) < 1e-10

# ---------- area from the complex permittivity, in SI units ----------
center, fwhm = 2.3, 0.5                               # eV
w_res = center / hbar_eVs
damping = fwhm / center


def resonance(u):
    """Susceptibility of the defects; u is frequency over resonance frequency."""
    plasma2 = N * 1e6 * f_band * sc.e**2 / (sc.epsilon_0 * sc.m_e)
    return plasma2 / w_res**2 / (1 - u**2 - 1j * damping * u)


def eps_plain(u):
    return n_host**2 + resonance(u)


def eps_lorentz(u):
    ratio = (n_host**2 - 1) / (n_host**2 + 2) + resonance(u) / 3
    return (1 + 2 * ratio) / (1 - ratio)


def area_from_eps(eps):
    """Integrated absorption in eV/cm."""
    def alpha(u):
        return 2 * u * w_res / sc.c * np.sqrt(eps(u)).imag / 100
    total = quad(alpha, 0, 2, epsrel=1e-9)[0] + quad(alpha, 2, np.inf, epsrel=1e-9)[0]
    return total * center


area_plain = area_from_eps(eps_plain)
area_lorentz = area_from_eps(eps_lorentz)
L_lorentz = (n_host**2 + 2) / 3
assert abs(area_plain / area - 1) < 1e-3
assert abs(area_lorentz / (area * L_lorentz**2) - 1) < 5e-3

# Empty spherical cavity: match potential and normal displacement at radius 1
# inside -Ec r cos, outside (-r + B/r^2) cos, unit applied field
match = np.array([[-1.0, -1.0], [-1.0, 2 * n_host**2]])
cavity_field = np.linalg.solve(match, np.array([-1.0, -n_host**2]))[0]
L_cavity = 3 * n_host**2 / (2 * n_host**2 + 1)
assert abs(cavity_field - L_cavity) < 1e-12
N_lorentz, N_cavity = N / L_lorentz**2, N / L_cavity**2

# ---------- film example and neglected effects ----------
thickness = 100.0                                     # nm
gap, tail_energy, alpha_gap = 3.1, 0.1, 1e4           # eV, eV, 1/cm
low, high = 1.5, 2.8                                  # eV, integration window
n_glass, temperature, fermi_depth = 1.5, 300.0, 0.3
sigma = fwhm / (2 * np.sqrt(2 * np.log(2)))
peak = area / (sigma * np.sqrt(2 * np.pi))


def band(E):
    return peak * np.exp(-(E - center)**2 / (2 * sigma**2))


assert abs(quad(band, 0, 5, points=[center])[0] / area - 1) < 1e-6
single_pass = peak * thickness * 1e-7
spacing = (N * 1e-21)**(-1 / 3)                       # nm
areal = N * thickness * 1e-7
window_fraction = quad(band, low, high)[0] / area
tail_area = quad(lambda E: alpha_gap * np.exp((E - gap) / tail_energy), low, high)[0]
N_tail = density(area * window_fraction + tail_area, n_host, f_band)

# Dispersion: single host resonance at 8 eV, index n_host at the band centre
host_res = 8.0


def index(E):
    return np.sqrt(1 + (n_host**2 - 1) * (host_res**2 - center**2) / (host_res**2 - E**2))


N_dispersion = density(quad(lambda E: index(E) * band(E), 1.0, 3.6)[0], 1.0, f_band)


def film_absorptance(E):
    """1 - R - T of the film on thick glass, from complex amplitudes."""
    k0 = E / hbarc_eVnm
    nf = n_host + 1j * band(E) * 1e-7 / (2 * k0)
    r1, r2 = (1 - nf) / (1 + nf), (nf - n_glass) / (nf + n_glass)
    phase = np.exp(1j * nf * k0 * thickness)
    den = 1 + r1 * r2 * phase**2
    r = (r1 + r2 * phase**2) / den
    t = 2 / (1 + nf) * 2 * nf / (nf + n_glass) * phase / den
    return 1 - abs(r)**2 - n_glass * abs(t)**2


def field_enhancement(E):
    """n times the mean squared field in the film, incident field = 1."""
    k = n_host * E / hbarc_eVnm
    r1, r2 = (1 - n_host) / (1 + n_host), (n_host - n_glass) / (n_host + n_glass)
    z = np.linspace(0, thickness, 2001)
    wave = np.exp(1j * k * z) + r2 * np.exp(1j * k * (2 * thickness - z))
    wave = wave * 2 / (1 + n_host) / (1 + r1 * r2 * np.exp(2j * k * thickness))
    return n_host * trapezoid(np.abs(wave)**2, z) / thickness


for E in (2.0, 2.3, 2.6):
    direct = film_absorptance(E) / (band(E) * thickness * 1e-7)
    # Differences of first order in the single-pass absorption remain.
    assert abs(direct / field_enhancement(E) - 1) < 0.01
energies = np.linspace(low, high, 261)
apparent = trapezoid([film_absorptance(E) for E in energies], energies)
interference = apparent / (thickness * 1e-7) / (area * window_fraction)

kT = sc.k * temperature / sc.e
empty = 1 / (1 + np.exp((center - fermi_depth) / kT))

# ---------- printed numbers ----------
print(f"Integrated absorption A: {area:.0f} eV/cm")
print(f"Refractive index n: {n_host:.1f}; oscillator strength f: {f_band:.1f}")
print(f"Speed of light: {c_au:.3f} atomic units")
print(f"Constant K = 2 pi^2/c: {K:.4f} eV angstrom^2")
print(f"Defect density N: {N:.3e} cm^-3")
print(f"Defect density N: {N * 1e-24:.3e} angstrom^-3")
print("-- model well and simulated absorption --")
print(f"Strength of first transition f01: {f01:.4f}")
print(f"Sum of strengths, ground state: {sum0:.4f}")
print(f"Sum of strengths, first excited state: {sum1:.4f}")
print(f"Its downward strength: {strength1[0]:.4f}")
print(f"Its upward sum: {upward1:.4f}")
print(f"Cross-section area, simulated: {area_simulated:.5f} a.u.")
print(f"Cross-section area, formula: {area_formula:.5f} a.u.")
print("-- area from permittivity with this N --")
print(f"No local field: {area_plain:.3f} eV/cm")
print(f"Lorentz local field: {area_lorentz:.2f} eV/cm")
print("-- film example (rough parameters) --")
print(f"Film thickness: {thickness:.0f} nm; glass index: {n_glass:.1f}")
print(f"Band centre: {center:.1f} eV; full width: {fwhm:.1f} eV")
print(f"Peak absorption: {peak:.1f} cm^-1")
print(f"Peak single-pass absorption: {single_pass:.2e}")
print(f"Typical defect spacing N^(-1/3): {spacing:.2f} nm")
print(f"Areal density: {areal:.2e} cm^-2")
print("-- neglected effects --")
print(f"Lorentz field factor: {L_lorentz:.3f}; N: {N_lorentz:.2e} cm^-3")
print(f"Cavity field factor: {L_cavity:.3f}; N: {N_cavity:.2e} cm^-3")
print(f"N if f = 0.1: {density(area, n_host, 0.1):.2e} cm^-3")
print(f"N if f = 2 (two electrons): {density(area, n_host, 2):.2e} cm^-3")
print(f"Gap: {gap:.1f} eV; tail energy: {tail_energy:.1f} eV")
print(f"Tail absorption at gap: {alpha_gap:.0e} cm^-1")
print(f"Integration window: {low:.1f} to {high:.1f} eV")
print(f"Fraction of band in window: {window_fraction:.4f}")
print(f"Tail area in window: {tail_area:.1f} eV/cm")
print(f"N with tail left in: {N_tail:.2e} cm^-3")
print(f"Host resonance for dispersion: {host_res:.1f} eV")
print(f"Index at window ends: {index(low):.3f}, {index(high):.3f}")
print(f"Change of N by dispersion: {100 * (N_dispersion / N - 1):.2f} %")
print(f"Apparent/true area, interference: {interference:.3f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Fermi level below conduction edge: {fermi_depth:.1f} eV")
print(f"Thermally empty fraction, sharp level at band-centre depth: {empty:.1e}")
print("all tests passed")
```

Printed output:

```
Integrated absorption A: 100 eV/cm
Refractive index n: 2.0; oscillator strength f: 1.0
Speed of light: 137.036 atomic units
Constant K = 2 pi^2/c: 1.0976 eV angstrom^2
Defect density N: 1.822e+18 cm^-3
Defect density N: 1.822e-06 angstrom^-3
-- model well and simulated absorption --
Strength of first transition f01: 0.9658
Sum of strengths, ground state: 0.9997
Sum of strengths, first excited state: 0.9993
Its downward strength: -0.9658
Its upward sum: 1.9651
Cross-section area, simulated: 0.06955 a.u.
Cross-section area, formula: 0.06956 a.u.
-- area from permittivity with this N --
No local field: 100.000 eV/cm
Lorentz local field: 400.00 eV/cm
-- film example (rough parameters) --
Film thickness: 100 nm; glass index: 1.5
Band centre: 2.3 eV; full width: 0.5 eV
Peak absorption: 187.9 cm^-1
Peak single-pass absorption: 1.88e-03
Typical defect spacing N^(-1/3): 8.19 nm
Areal density: 1.82e+13 cm^-2
-- neglected effects --
Lorentz field factor: 2.000; N: 4.56e+17 cm^-3
Cavity field factor: 1.333; N: 1.02e+18 cm^-3
N if f = 0.1: 1.82e+19 cm^-3
N if f = 2 (two electrons): 9.11e+17 cm^-3
Gap: 3.1 eV; tail energy: 0.1 eV
Tail absorption at gap: 1e+04 cm^-1
Integration window: 1.5 to 2.8 eV
Fraction of band in window: 0.9907
Tail area in window: 49.8 eV/cm
N with tail left in: 2.71e+18 cm^-3
Host resonance for dispersion: 8.0 eV
Index at window ends: 1.963, 2.034
Change of N by dispersion: 0.04 %
Apparent/true area, interference: 0.851
Temperature: 300 K; kT: 0.02585 eV
Fermi level below conduction edge: 0.3 eV
Thermally empty fraction, sharp level at band-centre depth: 2.5e-34
all tests passed
```
